# Can a steady-state lifetime be longer than every decay time of the model?

**Question**

I have a two-box model of N₂O with a source at the surface and a sink in the stratosphere. $B_1$ and $B_2$ are the masses of N₂O (burdens) in the troposphere and the stratosphere, and $S$ is a constant surface source in mass per time:

$$\dot B_1=S-uB_1+dB_2,\qquad \dot B_2=uB_1-(d+J)B_2 .$$

Here $u$ and $d$ are the rate constants for upward and downward transport, and $J$ is the rate constant for photochemical loss. Both boxes are well mixed and exchange equal masses of air. If the stratosphere holds a share $x$ of the air, this requires $u(1-x)=dx$.

My parameters are assumed, not measured: $1/u$ = 8 yr, $1/J$ = 20 yr and $x$ = 0.2. They give $1/d$ = 2.0 yr.

Without a source, the model has two decay times, $\tau_1$ = 106.5 yr and $\tau_2$ = 1.5 yr. With the source on, the steady-state burden divided by $S$ is 108.0 yr. I expected

$$\tau_{ss}=a_1\tau_1+a_2\tau_2,\qquad a_1+a_2=1 .$$

Shouldn't such a mean lie between $\tau_1$ and $\tau_2$? Where is my mistake?

---

**Answer**

There is no mistake. The weights sum to one, but they need not all be positive. With your surface source the fast mode has a negative weight, and this puts $\tau_{ss}$ above $\tau_1$.

### The general statement

Write any linear model of transport and loss as

$$\dot{\mathbf B}=\mathbf s-K\mathbf B ,$$

with a constant matrix $K$ whose eigenvalues all have positive real parts, and a constant source vector $\mathbf s$. Let $\mathbf 1^T$ be the row of ones, which adds up the boxes. The total source is $S=\mathbf 1^T\mathbf s$, and its pattern is $\mathbf p=\mathbf s/S$.

At steady state $\mathbf B=K^{-1}\mathbf s$, so

$$\tau_{ss}=\frac{\mathbf 1^T\mathbf B}{S}=\mathbf 1^TK^{-1}\mathbf p .$$

Now switch the source off and release a pulse of unit mass with the same pattern $\mathbf p$. The fraction remaining at time $t$ is $R(t)=\mathbf 1^Te^{-Kt}\mathbf p$. Since $\int_0^\infty e^{-Kt}\,dt=K^{-1}$,

$$\boxed{\tau_{ss}=\int_0^\infty R(t)\,dt}$$

If $K$ has a complete set of eigenvectors, $K\mathbf v_i=\lambda_i\mathbf v_i$, expand $\mathbf p=\sum_i c_i\mathbf v_i$. Then

$$R(t)=\sum_i a_ie^{-\lambda_it},\qquad a_i=c_i\,\mathbf 1^T\mathbf v_i,\qquad \tau_{ss}=\sum_i a_i\tau_i,\qquad \tau_i=\frac1{\lambda_i}.$$

The condition $\sum_i a_i=1$ is just $R(0)=1$. It does not fix the sign of any single $a_i$.

### Your two boxes in closed form

For your model

$$K=\begin{pmatrix}u&-d\\-u&d+J\end{pmatrix},\qquad \lambda^2-(u+d+J)\lambda+uJ=0 .$$

The discriminant is $(u-J)^2+d^2+2ud+2dJ>0$, so the two roots are real and distinct. Their sum and product are positive, so both are positive. Call them $\lambda_1<\lambda_2$.

The weights follow from two facts about a pulse released at the surface:

- All of it is present at the start, so $a_1+a_2=1$.
- None of it is in the sink region yet, so $R'(0)=0$ and $a_1\lambda_1+a_2\lambda_2=0$.

Hence

$$a_1=\frac{\lambda_2}{\lambda_2-\lambda_1}>1,\qquad a_2=-\frac{\lambda_1}{\lambda_2-\lambda_1}<0 .$$

Inserting these weights gives

$$\tau_{ss}=\frac{a_1}{\lambda_1}+\frac{a_2}{\lambda_2}=\frac{\lambda_1+\lambda_2}{\lambda_1\lambda_2}=\tau_1+\tau_2 .$$

So in this model the steady-state lifetime is the *sum* of the two decay times.

The direct route agrees. At steady state the sink balances the source, so $B_2=S/J$. The first equation then gives $B_1=(d+J)S/(uJ)$. Adding the two and using $1+d/u=1/x$,

$$\tau_{ss}=\frac{u+d+J}{uJ}=\frac1u+\frac1{xJ}.$$

### With your numbers

| quantity | slow mode | fast mode |
|---|---|---|
| $\lambda_i$ (1/yr) | 0.00939 | 0.66561 |
| $\tau_i$ (yr) | 106.50 | 1.50 |
| $a_i$ | 1.0143 | -0.0143 |
| $a_i\tau_i$ (yr) | 108.02 | -0.02 |

The last row adds up to 108.00 yr. The direct formula gives 8 yr + 100.0 yr = 108.0 yr.

The pulse shows where the extra time comes from. Subtracting a pure slow decay from $R$ leaves

$$R(t)-e^{-\lambda_1t}=\frac{\lambda_1}{\lambda_2-\lambda_1}\left(e^{-\lambda_1t}-e^{-\lambda_2t}\right)>0\quad(t>0).$$

The pulse starts with zero slope because it must first reach the stratosphere, and it stays above the slow exponential from then on. After 8 yr, for example, $R$ = 0.9408, while $e^{-\lambda_1t}$ = 0.9276. The area between the two curves is $\tau_2$, which is the excess you found.

### Move the source and the sign changes

Let a fraction $f$ of the source enter the stratosphere directly. Now $R'(0)=-fJ$, and the same two conditions give

$$a_1=\frac{\lambda_2-fJ}{\lambda_2-\lambda_1},\qquad a_2=\frac{fJ-\lambda_1}{\lambda_2-\lambda_1},\qquad \tau_{ss}=\frac{1-f}{u}+\frac1{xJ}.$$

The decay times are unchanged, since they belong to $K$. The weights depend on the source pattern.

At $\lambda=J$ the characteristic polynomial equals $-dJ<0$, so $\lambda_1<J<\lambda_2$. Thus $a_1$ is positive for every $f$ from 0 to 1, while $a_2$ changes sign at $f^*=\lambda_1/J$, here 0.188. Because $\tau_{ss}-\tau_1=-a_2(\tau_1-\tau_2)$, there are three cases:

- $f<f^*$: $a_2<0$ and $\tau_{ss}>\tau_1$. This is your case, with $f=0$.
- $f=f^*$: the fast mode has no weight and $\tau_{ss}=\tau_1$.
- $f>f^*$: both weights are positive, and $\tau_{ss}$ lies between the two decay times, as you expected.

For $f=1$ the weights are 0.9381 and 0.0619, and the lifetime is 100.0 yr. The difference from your surface source is $1/u$, the mean wait before a molecule first leaves the troposphere.

### When the source pattern drops out

Compare two equal boxes with the *same* loss constant $k$ in each, sources $E_1$ and $E_2$, and exchange terms $\mp(B_1-B_2)/\tau_{ex}$ in the two balances. Adding and subtracting the balances gives

$$\frac{d(B_1+B_2)}{dt}=E_1+E_2-k(B_1+B_2),$$

$$\frac{d(B_1-B_2)}{dt}=E_1-E_2-\left(k+\frac2{\tau_{ex}}\right)(B_1-B_2).$$

The eigenvalues are $k$ and $k+2/\tau_{ex}$. The second mode has the shape $(1,-1)$, which carries no total burden, so its weight is zero. Therefore $\tau_{ss}=1/k$ for every source pattern, and the pattern shows up in the steady-state difference instead:

$$B_1-B_2=\frac{E_1-E_2}{k+2/\tau_{ex}} .$$

In your N₂O model the loss constants of the two boxes differ, and the place of emission enters the lifetime itself.